# Hexagonal and quasi-cubic site populations of a 4H-SiC defect

## Problem

In 4H-SiC each sublattice contains two inequivalent kinds of site, called hexagonal (h) and quasi-cubic (k). A point defect that can sit on either has slightly different energies on the two. Take the k site as the preferred one, with

$$\Delta = E_h - E_k = 0.10\ \text{eV}.$$

The total defect concentration is $10^{14}\ \text{cm}^{-3}$, and it is held fixed throughout.

(a) Find the population ratio $R = n_h/n_k$ after equilibration at 2000 K.

(b) Find the ratio that equilibrium at 300 K would give, and compare the two.

(c) The defect changes site by hopping over a barrier $E_m = 4.0$ eV, measured from the k site, with attempt rate $\nu = 10^{13}\ \text{s}^{-1}$. Can the equilibrium of part (b) be reached?

Assume that the defects do not interact, and that both sites have the same internal degeneracy and the same vibrational entropy. Energies are in eV, with $k_B$ in eV/K.

## Hints

1. The bilayers of 4H-SiC are stacked as ABCB, repeated. A bilayer is hexagonal if the bilayers above and below it carry the same letter, and quasi-cubic if they differ. Count each kind.
2. Write the statistical weight of having $n_h$ defects on h sites and $n_k$ on k sites. How does it change when one defect moves from k to h?
3. For the comparison, divide the two ratios before inserting numbers.
4. For part (c), the barrier seen from the h site is lower than $E_m$ by $\Delta$.

## Solution

### Number of sites

In the repeated sequence ABCB, layer A lies between B and B, so it is hexagonal. The next layer, B, lies between A and C and is quasi-cubic. Layer C lies between B and B and is hexagonal. The last B lies between C and the A of the next cell and is quasi-cubic. There are two of each, so a sublattice has equal numbers $M$ of h and k sites, and no site-count factor enters the ratio.

### The equilibrium ratio

Place $n = n_h + n_k$ identical defects, at most one per site. Measured from the energy with all defects on k sites, the energy is $n_h\Delta$. The weight of a given $n_h$ is the number of placements times the Boltzmann factor:

$$W(n_h) = \binom{M}{n_h}\binom{M}{n_k}\,e^{-n_h\Delta/k_BT}.$$

Move one defect from k to h, so that $n_h\to n_h+1$ and $n_k\to n_k-1$. The first binomial is multiplied by $(M-n_h)/(n_h+1)$, the second by $n_k/(M-n_k+1)$, and the Boltzmann factor by $e^{-\Delta/k_BT}$. Hence

$$\frac{W(n_h+1)}{W(n_h)} = \frac{M-n_h}{n_h+1}\;\frac{n_k}{M-n_k+1}\;e^{-\Delta/k_BT}.$$

At the most probable distribution this ratio is 1. For large numbers the added ones are negligible, and the most probable value agrees with the mean. With the occupancies $x_h=n_h/M$ and $x_k=n_k/M$, the condition becomes

$$\frac{x_h}{1-x_h} = e^{-\Delta/k_BT}\,\frac{x_k}{1-x_k}. \tag{1}$$

When both occupancies are small, the denominators are close to 1 and

$$R(T)=\frac{n_h}{n_k}=e^{-\Delta/k_BT}. \tag{2}$$

The first correction follows from $(1-x_h)/(1-x_k)\approx 1+x_k-x_h$. There are about $2.4\times10^{22}\ \text{cm}^{-3}$ sites of each kind on one sublattice, so for the present defects the relative correction at 2000 K is about $10^{-9}$. Site blocking is irrelevant here.

Since $n_h = R\,n_k$ and the fractions add to 1,

$$f_h=\frac{R}{1+R},\qquad f_k=\frac{1}{1+R}.$$

Equation (2) has two simple limits. As $T\to\infty$, $R\to1$: the energy difference no longer matters and the equal site numbers decide. As $T\to0$, $R\to0$: all defects go to the k sites. If h were the preferred site, $\Delta$ would change sign and each equilibrium ratio would become its reciprocal.

### (a) 2000 K

Here $k_BT=0.1723$ eV, larger than the preference, and

$$\frac{\Delta}{k_BT}=\frac{0.10}{0.1723}=0.580,\qquad R=e^{-0.580}=0.56.$$

The fractions are $f_h=0.56/1.56=0.36$ and $f_k=0.64$, that is, $3.6\times10^{13}$ and $6.4\times10^{13}\ \text{cm}^{-3}$. The preference is visible but weak: more than a third of the defects occupy the less favourable site.

### (b) 300 K

Now $k_BT=0.02585$ eV, about a quarter of the preference, and

$$\frac{\Delta}{k_BT}=3.87,\qquad R=e^{-3.87}=0.021.$$

Only 2.0 % of the defects would be on h sites, or $2.0\times10^{12}\ \text{cm}^{-3}$. The two ratios differ by the factor

$$\frac{R(2000\ \text{K})}{R(300\ \text{K})}=\exp\left[\frac{\Delta}{k_B}\left(\frac1{300\ \text{K}}-\frac1{2000\ \text{K}}\right)\right]=e^{3.868-0.580}\approx 27.$$

The h population itself falls by a smaller factor, $35.89/2.047\approx17.5$. The remaining factor, $97.95/64.11\approx1.53$, comes from the growth of the k population, because the total is fixed.

### (c) Can the defects reach equilibrium at 300 K?

A defect on a k site must climb $E_m$, and one on an h site must climb $E_m-\Delta$. The hop rates are

$$w_{k\to h}=\nu e^{-E_m/k_BT},\qquad w_{h\to k}=\nu e^{-(E_m-\Delta)/k_BT}.$$

The same $\nu$ appears in both, since the vibrational entropies are taken as equal and every site has six nearest neighbours of the other kind on its sublattice, three in the layer above and three in the layer below. Here $\nu$ is the total attempt rate over these six paths. Hops within a layer do not change the kind of site and do not enter. The fraction on h sites obeys

$$\frac{df_h}{dt}=w_{k\to h}(1-f_h)-w_{h\to k}f_h=-\Gamma\,(f_h-f_h^{\rm eq}),\qquad \Gamma=w_{k\to h}+w_{h\to k}, \tag{3}$$

where $f_h^{\rm eq}=w_{k\to h}/\Gamma$. Because $w_{k\to h}/w_{h\to k}=e^{-\Delta/k_BT}$, this is the equilibrium fraction found above.

The relaxation time $1/\Gamma$ is $4\times10^{-4}$ s at 2000 K, so equilibration there is quick. At 300 K the same formula gives about $3\times10^{52}$ s. The answer to (b) is therefore a reference value and not a state that the cooled crystal reaches by these hops.

### How far the numbers can be trusted

**The preference itself.** An error $d$ in $\Delta$ multiplies $R$ by $e^{-d/k_BT}$. An error of 0.03 eV in either direction changes $R$ by a factor of 1.19 at 2000 K, but by 3.2 at 300 K. In relative terms, the low-temperature ratio is much the less certain of the two.

**Vibrations.** A harmonic mode of frequency $\omega$ has the partition function

$$Z=\sum_{m=0}^{\infty}e^{-(m+1/2)\hbar\omega/k_BT}=\frac{1}{2\sinh(\hbar\omega/2k_BT)}.$$

If a mode differs between the sites, $R$ gains the factor $Z_h/Z_k$, with $\Delta$ now meaning the energy difference without zero-point motion. As an illustration, let three modes have 60 meV at k and 57 meV at h. The factor is 1.17 at 2000 K, close to the classical value $(60/57)^3$, and 1.24 at 300 K. The factor favours the site with the softer modes, here h, but with $\Delta=0.10$ eV the k sites still hold more defects at both temperatures.

**Charge states.** Suppose that the defect can accept an electron, and that its acceptor level lies lower by $\delta$ when it sits on h. Let $\Delta$ refer to the neutral defect, and let $y$ be the weight of the charged state relative to the neutral one on a k site. On an h site this weight is $y\,e^{\delta/k_BT}$. Summing over both charge states multiplies $R$ by

$$\frac{1+y\,e^{\delta/k_BT}}{1+y},$$

which lies between 1 (all neutral, $y\to0$) and $e^{\delta/k_BT}$ (all charged, $y\to\infty$). For $\delta=0.05$ eV the upper limit is 1.34 at 2000 K and 6.9 at 300 K. At a given temperature, the position of the Fermi level relative to the acceptor level decides where between these limits the factor lies.

### The real case

The example is modelled on the carbon vacancy in 4H-SiC, a native defect formed in high-temperature processing. The concentration, the barrier of several eV and the attempt rate are rough values, and a single barrier is a simplification: in a real crystal it can depend on the charge state and on the direction of the hop. The preference of 0.1 eV is assumed and is not a calculated property of this vacancy. The vacancy has several charge states, so its preference depends on doping and temperature. It can take up two electrons, so the one-electron bound above does not apply to it. If each of the two levels lay lower by $\delta$ on h, the upper limit would be $e^{2\delta/k_BT}$, which for $\delta=0.05$ eV cancels a preference of 0.10 eV altogether. Vacancies are also created and lost during processing, whereas here their total is fixed. Nor can the ratio of part (a) simply be carried over to the cooled crystal. The first variation shows that, with the present parameters, cooling at 1 K/s lowers it from 0.56 to 0.41. That value follows the rough inputs: it is 0.365 for a barrier of 3.5 eV, 0.456 for 4.5 eV, and 0.396 if $\nu$ is six times larger.

## Variation 1: cooling at a finite rate

*The crystal is cooled from 2000 K at a constant rate $r$. What ratio remains?*

At temperature $T$, the number of relaxation times still to come is

$$u(T)=\int\Gamma\,dt=\frac1r\int_0^T\Gamma(T')\,dT'\approx\frac{\Gamma(T)}{r}\,\frac{k_BT^2}{E_m}.$$

The last step holds for $k_BT\ll E_m$. Differentiating $(k_BT^2/E_m)\,e^{-E_m/k_BT}$ returns $e^{-E_m/k_BT}$ times $1+2k_BT/E_m$, and the second term is small. The slightly lower barrier from h is neglected in this prefactor.

While $u\gg1$, the populations follow the falling temperature. Once $u\ll1$, they are frozen. The freezing temperature $T_f$ is estimated from $u(T_f)=1$, and the retained ratio is about $R(T_f)$. Integrating equation (3) numerically tests the estimate:

| Cooling rate | $T_f$ | $R(T_f)$ | Integrated ratio |
|---|---|---|---|
| 1 K/s | 1334 K | 0.419 | 0.414 |
| 100 K/s | 1527 K | 0.468 | 0.462 |

The integrated values are lower by a little over 1 %, for a reason that can be traced. The chance that a defect's last relaxation event occurs between $u$ and $u+du$ is $e^{-u}du$, and the mean of $\ln u$ with this weight is $-0.58$. Since $\ln u$ varies mainly as $-E_m/k_BT$ and $\ln R=-\Delta/k_BT$, the shift in $\ln R$ is about $(\Delta/E_m)(-0.58)=-0.014$. This is the shift from the temperature at which the exact integral $u$ equals 1. The approximate $u$ is a few per cent too large and places $T_f$ one to two kelvin too low, so relative to the tabulated $R(T_f)$ the shift is $-0.013$.

Keeping the 2000 K ratio requires $u(2000\ \text{K})\lesssim1$, or

$$r\gtrsim\Gamma\,\frac{k_BT^2}{E_m}=\frac{1}{4.3\times10^{-4}\ \text{s}}\times\frac{0.1723\times2000\ \text{K}}{4.0}\approx2\times10^{5}\ \text{K/s}.$$

At this rate the integrated ratio is 0.55, against 0.56 in equilibrium. The required rate depends exponentially on the barrier, so it applies to a barrier of 4 eV and not to SiC defects in general.

## Variation 2: when sites become scarce

*Ignore interactions and let the mean occupancy be 20 %. What is the ratio at 2000 K?*

Equation (2) no longer applies, but equation (1) does. Put $x_k=0.4-x_h$ and $R_0=e^{-\Delta/k_BT}=0.5598$, and multiply out the denominators:

$$x_h(0.6+x_h)=R_0(0.4-x_h)(1-x_h).$$

Expanding the right side as $R_0(0.4-1.4x_h+x_h^2)$ and collecting terms gives

$$(1-R_0)x_h^2+(0.6+1.4R_0)x_h-0.4R_0=0.$$

The positive root is $x_h\approx0.154$, so $x_k\approx0.246$ and $n_h/n_k\approx0.63$. A direct sum over $n_h$ with the weight $W$, for 1600 defects on 4000 sites of each kind, gives 0.628.

The ratio is closer to 1 than the dilute value of 0.56, because the favoured k sites are fuller and offer fewer free places to a newcomer. This is a counting exercise: at such a density real defects would interact, and $\Delta$ would no longer be a property of a single defect.

The remaining values are listed in the numerical output below.

## Numbers as computed

```
site preference E_h - E_k: 0.10 eV
bilayers per cell: 2 hexagonal, 2 quasi-cubic
lattice constants a, c (rough): 0.308, 1.008 nm
density of each kind of site, one sublattice: 2.42e+22 cm^-3
total defect concentration (rough): 1.0e+14 cm^-3
--- equilibrium at 2000 K
kB T: 0.17235 eV
Delta/(kB T): 0.5802
ratio n_h/n_k, formula: 0.5598
ratio n_h/n_k, canonical sum: 0.5598
inverse ratio n_k/n_h: 1.786
fractions on h, k: 35.89, 64.11 %
concentration on h: 3.589e+13 cm^-3
concentration on k: 6.411e+13 cm^-3
site-exchange time 1/Gamma: 4.3e-04 s
vibrational factor on n_h/n_k: 1.168
largest charge-state factor on n_h/n_k: 1.34
factor from 0.03 eV error in Delta: 1.19
--- equilibrium at 300 K
kB T: 0.02585 eV
Delta/(kB T): 3.8682
ratio n_h/n_k, formula: 0.0209
ratio n_h/n_k, canonical sum: 0.0209
inverse ratio n_k/n_h: 47.855
fractions on h, k: 2.05, 97.95 %
concentration on h: 2.047e+12 cm^-3
concentration on k: 9.795e+13 cm^-3
site-exchange time 1/Gamma: 3.2e+52 s
vibrational factor on n_h/n_k: 1.239
largest charge-state factor on n_h/n_k: 6.92
factor from 0.03 eV error in Delta: 3.19
--- comparison and cooling
R(2000 K)/R(300 K): 26.79
migration barrier from k (rough): 4.0 eV
attempt rate (rough): 1e+13 1/s
cooling 1 K/s: freezing temperature 1334 K
  ratio at that temperature: 0.419
  retained ratio, rate equation: 0.414
cooling 100 K/s: freezing temperature 1527 K
  ratio at that temperature: 0.468
  retained ratio, rate equation: 0.462
quench rate needed to keep 2000 K ratio: 2.0e+05 K/s
  retained ratio at that quench rate: 0.550
--- other sizes
relative site-blocking correction, 2000 K: 1.2e-09
ratio at 20 % mean occupancy, 2000 K: 0.628
modes: 3 of 60 meV at k, 57 meV at h
acceptor level lower at h by: 0.05 eV
```
